# The PAW Linear Transformation from Local Sphere Operators: verification in Python

```python
"""
Result under test (PAW linear transformation):
    psi = psi~ + sum_i (phi_i - phi~_i) <p_i, psi~>
psi   : true wave function         psi~   : smooth auxiliary function
phi_i : true partial waves         phi~_i : smooth partial waves
p_i   : projectors, confined to a sphere, <p_i, phi~_j> = delta_ij
Model: one electron in a 1D hard-walled box with two wells, each confined to
its own "sphere" |x| < 1 (x measured from the well centre).
Hartree atomic units: lengths in bohr, energies in hartree.
psi comes from diagonalization; phi_i from outward integration of the
Schroedinger equation; psi~ from edge values and slopes of psi only.
"""
import numpy as np
from scipy.integrate import solve_ivp

BOX = 8.0
CENTRES = (2.5, 5.5)
DEPTHS = (12.0, 10.0)
STATE = 4                      # fifth state, counted from zero
N_SINES = 240
SAMPLE = 0.4                   # sample point, measured from a well centre

# Gauss points in a sphere; the sample point is appended with zero weight.
nodes, node_weights = np.polynomial.legendre.leggauss(200)
x = np.append(nodes, SAMPLE)
w = np.append(node_weights, 0.0)


def well(distance, depth):
    return -depth * np.maximum(1.0 - distance**2, 0.0)**3


# ---- true state by diagonalization in sine functions ----
k = np.arange(1, N_SINES + 1) * np.pi / BOX


def sines(position):
    return np.sqrt(2 / BOX) * np.sin(np.outer(position, k))


def sine_slopes(position):
    return np.sqrt(2 / BOX) * k * np.cos(np.outer(position, k))


hamiltonian = np.diag(k**2 / 2)
for centre, depth in zip(CENTRES, DEPTHS):
    s = sines(centre + x)
    hamiltonian += s.T @ ((w * well(x, depth))[:, None] * s)
levels, vectors = np.linalg.eigh(hamiltonian)
E = levels[STATE]
coef = vectors[:, STATE]
if (sines([CENTRES[0] + SAMPLE]) @ coef)[0] < 0:
    coef = -coef


# ---- partial waves by outward integration ----
def partial_wave(depth, energy, parity):
    """Even (parity 0) or odd (parity 1) wave and its smooth partner."""
    def rhs(t, y):
        v = -depth * max(1.0 - t * t, 0.0)**3
        return [y[1], 2 * (v - energy) * y[0]]
    start = [1.0, 0.0] if parity == 0 else [0.0, 1.0]
    sol = solve_ivp(rhs, (0.0, 4.0), start, method="DOP853", rtol=1e-11,
                    atol=1e-13, max_step=0.05, dense_output=True).sol
    sign = 1.0 if parity == 0 else -1.0
    phi = sol(np.abs(x))[0] * np.where(x < 0, sign, 1.0)
    u, du = sol(1.0)
    powers = np.array([parity, parity + 2, parity + 4])
    match = np.array([powers**0, powers, powers * (powers - 1)], float)
    a = np.linalg.solve(match, [u, du, -2 * energy * u])
    smooth = sum(c * x**n for c, n in zip(a, powers))
    smooth_slope = sum(c * n * x**(n - 1) for c, n in zip(a, powers) if n > 0)
    edge = [u, sign * u, du, -sign * du]    # values right, left; slopes
    return phi, smooth, smooth_slope, edge, sol


def wave_set(depth, energies):
    waves = [partial_wave(depth, e, q) for e in energies for q in (0, 1)]
    phi, smooth, slope, edge = (np.array([v[n] for v in waves])
                                for n in range(4))
    return phi, smooth, slope, edge, waves[0][4]


def edge_fit(centre, edge):
    """Least-squares fit of psi~ to psi at the sphere edges.

    Values and slopes, in atomic units, have equal weight. Where the fit is
    not exact, as at a single shifted energy, its error depends on the weights.
    """
    ends = np.array([centre + 1, centre - 1])
    data = np.concatenate([sines(ends) @ coef, sine_slopes(ends) @ coef])
    c = np.linalg.lstsq(edge.T, data, rcond=None)[0]
    return c, np.max(np.abs(edge.T @ c - data))


def project(smooth, shape, f):
    """<p_i, f> with projectors built from shape(x) * phi~_j."""
    trial = shape * smooth * w
    return np.linalg.solve(trial @ smooth.T, trial @ f)


def transform(phi, smooth, shape, f):
    return f + project(smooth, shape, f) @ (phi - smooth)


shape_soft = (1 - x**2)**2
shape_flat = np.ones_like(x)

print(f"box length {BOX:.1f} bohr, sphere radius 1.0 bohr")
print(f"well centres {CENTRES[0]:.1f} and {CENTRES[1]:.1f} bohr")
print(f"well depths {DEPTHS[0]:.1f} and {DEPTHS[1]:.1f} hartree")
print(f"energy of state {STATE + 1}: {E:.6f} hartree")
print(f"sample point: centre + {SAMPLE:.1f} bohr")
print("wave functions of the state in bohr^-1/2; partial waves are scaled")
print("to phi_even(0) = 1 and phi_odd'(0) = 1/bohr")

norm_smooth = 1.0
kinetic_true = kinetic_smooth = 0.0
sets = []
for label, centre, depth in zip("AB", CENTRES, DEPTHS):
    phi, smooth, slope, edge, even_sol = wave_set(depth, [E])
    sets.append((phi, smooth, even_sol))
    c, misfit = edge_fit(centre, edge)
    psi = sines(centre + x) @ coef
    psi_smooth = c @ smooth
    q = project(smooth, shape_soft, psi_smooth)
    rebuilt = transform(phi, smooth, shape_soft, psi_smooth)
    error = np.max(np.abs(rebuilt - psi))
    # Tolerances cover the finite sine basis at the sphere edges.
    assert misfit < 2e-5
    assert error < 2e-5
    assert np.max(np.abs(psi_smooth - psi)) > 1e-2
    assert np.allclose(q, c, atol=1e-8)
    # Another projector choice must give the same function on the span.
    other = transform(phi, smooth, shape_flat, psi_smooth)
    assert np.max(np.abs(other - rebuilt)) < 1e-8
    # Both choices map every smooth partial wave to the true one.
    for true_wave, smooth_wave in zip(phi, smooth):
        for shape in (shape_soft, shape_flat):
            image = transform(phi, smooth, shape, smooth_wave)
            assert np.allclose(image, true_wave, atol=1e-8)
    # A remainder outside the span makes the result depend on the choice.
    spoiled = psi_smooth + 0.1 * (1 - x**2)**2
    split = np.max(np.abs(transform(phi, smooth, shape_soft, spoiled)
                          - transform(phi, smooth, shape_flat, spoiled)))
    assert split > 1e-3
    norm_smooth += w @ (psi_smooth**2 - psi**2)
    kinetic_true += w @ (sine_slopes(centre + x) @ coef)**2 / 2
    kinetic_smooth += w @ (c @ slope)**2 / 2
    print(f"-- sphere {label} --")
    for name, i in (("even", 0), ("odd", 1)):
        print(f"{name}: phi {phi[i, -1]:.5f}, phi~ {smooth[i, -1]:.5f}, "
              f"<p,psi~> {q[i]:.5f}, "
              f"term {q[i] * (phi[i, -1] - smooth[i, -1]):.5f}")
    print(f"psi~ at sample {psi_smooth[-1]:.5f}")
    print(f"psi from formula {rebuilt[-1]:.5f}")
    print(f"psi from diagonalization {psi[-1]:.5f}")
    print(f"largest formula-diagonalization gap in sphere (finite sine basis) {error:.1e}")
    print(f"largest |psi - psi~| in sphere "
          f"{np.max(np.abs(psi - psi_smooth)):.4f}")
    print(f"projector dependence after adding 0.1(1-x^2)^2: {split:.4f}")

assert abs(norm_smooth - 1) > 1e-3
assert kinetic_smooth < kinetic_true
print("-- whole state --")
print(f"integral of psi~^2 over the box {norm_smooth:.5f} (psi: 1)")
print(f"kinetic integral in spheres: psi {kinetic_true:.4f}, "
      f"psi~ {kinetic_smooth:.4f} hartree")

# ---- tail of a partial wave of A inside sphere B ----
tail = sets[0][2](CENTRES[1] - CENTRES[0] + x)[0]
phi_b, smooth_b, _ = sets[1]
tail_change = np.max(np.abs(transform(phi_b, smooth_b, shape_soft, tail)
                            - tail))
assert tail_change > 1e-2
print(f"change of A's even zero-potential tail by S_B (shape_soft): {tail_change:.4f} (scale phi(0)=1)")


# ---- partial waves at energies shifted from the eigenvalue ----
def shifted_error(energies):
    worst = 0.0
    for centre, depth in zip(CENTRES, DEPTHS):
        phi, smooth, _, edge, _ = wave_set(depth, energies)
        c, _ = edge_fit(centre, edge)
        rebuilt = transform(phi, smooth, shape_soft, c @ smooth)
        worst = max(worst, np.max(np.abs(rebuilt - sines(centre + x) @ coef)))
    return worst


shifts = (0.10, 0.05)
one = [shifted_error([E + d]) for d in shifts]
two = [shifted_error([E - d, E + d]) for d in shifts]
for d, e1, e2 in zip(shifts, one, two):
    print(f"shift {d:.2f} hartree: error {e1:.2e} (one energy), "
          f"{e2:.2e} (two energies) bohr^-1/2")
print(f"error ratio on halving the shift: {one[0] / one[1]:.2f} (one), "
      f"{two[0] / two[1]:.2f} (two)")
# Windows allow for the next order in the shift.
assert 1.7 < one[0] / one[1] < 2.3
assert 3.2 < two[0] / two[1] < 4.8
assert two[0] < one[0] and two[1] < one[1]

print("done: every assertion held")
```

It prints:

```
box length 8.0 bohr, sphere radius 1.0 bohr
well centres 2.5 and 5.5 bohr
well depths 12.0 and 10.0 hartree
energy of state 5: 0.763175 hartree
sample point: centre + 0.4 bohr
wave functions of the state in bohr^-1/2; partial waves are scaled
to phi_even(0) = 1 and phi_odd'(0) = 1/bohr
-- sphere A --
even: phi -0.39635, phi~ -1.09647, <p,psi~> -0.28773, term -0.20144
odd: phi 0.20060, phi~ 0.08149, <p,psi~> -0.12192, term -0.01452
psi~ at sample 0.30555
psi from formula 0.08958
psi from diagonalization 0.08958
largest formula-diagonalization gap in sphere (finite sine basis) 2.6e-08
largest |psi - psi~| in sphere 0.5450
projector dependence after adding 0.1(1-x^2)^2: 0.0594
-- sphere B --
even: phi -0.23779, phi~ -0.85709, <p,psi~> -0.21954, term -0.13596
odd: phi 0.22685, phi~ 0.12101, <p,psi~> 0.31630, term 0.03348
psi~ at sample 0.22644
psi from formula 0.12396
psi from diagonalization 0.12396
largest formula-diagonalization gap in sphere (finite sine basis) 2.2e-08
largest |psi - psi~| in sphere 0.3511
projector dependence after adding 0.1(1-x^2)^2: 0.0699
-- whole state --
integral of psi~^2 over the box 1.07967 (psi: 1)
kinetic integral in spheres: psi 1.2985, psi~ 0.1860 hartree
change of A's even zero-potential tail by S_B (shape_soft): 1.8816 (scale phi(0)=1)
shift 0.10 hartree: error 1.95e-02 (one energy), 6.56e-05 (two energies) bohr^-1/2
shift 0.05 hartree: error 1.00e-02 (one energy), 1.64e-05 (two energies) bohr^-1/2
error ratio on halving the shift: 1.95 (one), 4.00 (two)
done: every assertion held
```
